# The Inverse Relativistic Metric and the X2C Hamiltonian from Dirac Solutions

## 1. Definitions and conventions

Atomic units are used in the algebra, and the rest energy $c^2$ is subtracted from all energies. For an electron in a potential $V(\mathbf r)$, which may include a fixed local mean field but not the nonlocal exchange of Hartree–Fock theory (that would add further coupling between the components), the Dirac equation for the large and small components is

$$V\psi_L+c\,(\boldsymbol\sigma\cdot\mathbf p)\psi_S=E\psi_L,\qquad c\,(\boldsymbol\sigma\cdot\mathbf p)\psi_L+(V-2c^2)\psi_S=E\psi_S. \tag{1}$$

Let $\chi_1,\dots,\chi_n$ be linearly independent, square-integrable two-component functions. Restricted kinetic balance assigns one small-component function to each of them:

$$\psi_L=\sum_\mu \chi_\mu (C_L)_\mu,\qquad \psi_S=\frac{1}{2c}\sum_\mu(\boldsymbol\sigma\cdot\mathbf p)\chi_\mu (C_S)_\mu. \tag{2}$$

The matrices needed are

$$S_{\mu\nu}=\langle\chi_\mu|\chi_\nu\rangle,\quad T_{\mu\nu}=\tfrac12\langle\chi_\mu|p^2|\chi_\nu\rangle,\quad V_{\mu\nu}=\langle\chi_\mu|V|\chi_\nu\rangle,\quad W_{\mu\nu}=\langle\chi_\mu|(\boldsymbol\sigma\cdot\mathbf p)V(\boldsymbol\sigma\cdot\mathbf p)|\chi_\nu\rangle. \tag{3}$$

$S$ is positive definite because the functions are linearly independent. So is $T$, since $a^\dagger Ta=\frac12\|\mathbf p\phi\|^2$ with $\phi=\sum_\mu\chi_\mu a_\mu$, and no nonzero square-integrable function has zero gradient everywhere.

Insert (2) into (1). Project the first equation on $\chi_\mu$ and the second on $(\boldsymbol\sigma\cdot\mathbf p)\chi_\mu/(2c)$. Because $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$, both off-diagonal blocks are $c\cdot\frac{1}{2c}\cdot 2T=T$. The small-small block is $\frac{1}{4c^2}(W-2c^2\cdot2T)=W/(4c^2)-T$, and the small functions have the overlap $2T/(4c^2)=T/(2c^2)$. Hence

$$D\begin{pmatrix}C_L\\C_S\end{pmatrix}=M\begin{pmatrix}C_L\\C_S\end{pmatrix}E,\qquad D=\begin{pmatrix}V&T\\T&\frac{W}{4c^2}-T\end{pmatrix},\qquad M=\begin{pmatrix}S&0\\0&\frac{T}{2c^2}\end{pmatrix}. \tag{4}$$

This problem has $2n$ real eigenvalues, and its eigenvectors can be chosen orthonormal in the metric $M$, also within degenerate levels.

## 2. Positive-energy solutions and the matrix X

For a vector $v$ define the quotient $\rho(v)=v^\dagger Dv/v^\dagger Mv$. If $v$ is a combination of orthonormal eigenvectors, $\rho(v)$ is a weighted mean of their eigenvalues. For vectors $(0,s)$ with a small component alone, its largest value is

$$b=\max_{s\neq0}\frac{s^\dagger\left(\frac{W}{4c^2}-T\right)s}{s^\dagger\frac{T}{2c^2}s}=-2c^2+\max_{s\neq0}\frac{s^\dagger Ws}{2\,s^\dagger Ts}. \tag{5}$$

At most $n$ eigenvalues lie above $b$. Suppose there were $n+1$. Their eigenvectors would span a space of dimension $n+1$, which must share a nonzero vector with the $n$-dimensional space of vectors $(0,s)$, because the whole space has dimension $2n$. That vector would have $\rho>b$ as a mean of eigenvalues above $b$, and $\rho\le b$ by (5), which is impossible.

The assumption of this section is that the number is the full one:

$$\text{exactly } n \text{ eigenvalues of (4) lie above } b. \tag{6}$$

Their eigenvectors are called the positive-energy solutions. The name refers to the total energy including $c^2$ in ordinary cases; bound electrons, with $E<0$ here, belong to them. For an attractive potential, $V(\mathbf r)<0$, $W$ is negative definite and $b<-2c^2$. It is then sufficient that the upper $n$ eigenvalues lie above $-2c^2$. If a potential is so deep, or so repulsive for the small component, that (6) is violated, the proof below does not apply.

From here on, $C_L$ and $C_S$ denote the $n\times n$ matrices whose columns are the $n$ positive-energy solutions, and $E$ is the diagonal matrix of their energies.

**$C_L$ is invertible.** If $C_La=0$ for some $a\neq0$, the combination of solutions with coefficients $a$ is $(0,C_Sa)$. It is not the zero vector, since the solutions are linearly independent. As a combination of states above $b$ it has $\rho>b$; as a vector without large component it has $\rho\le b$. This contradiction excludes such an $a$. Therefore the matrix

$$X=C_SC_L^{-1},\qquad C_S=XC_L, \tag{7}$$

exists. It gives the small component of every positive-energy solution from the large one.

## 3. The inverse metric

The relativistic metric is the overlap of complete four-component functions, expressed through their large components:

$$\tilde S=S+\frac{1}{2c^2}X^\dagger TX. \tag{8}$$

Orthonormality in the metric $M$ reads

$$C_L^\dagger SC_L+\frac{1}{2c^2}C_S^\dagger TC_S=1. \tag{9}$$

Substitution of $C_S=XC_L$ collects both terms:

$$C_L^\dagger\left(S+\frac{1}{2c^2}X^\dagger TX\right)C_L=C_L^\dagger\tilde SC_L=1. \tag{10}$$

Multiply from the left by $(C_L^\dagger)^{-1}$ and from the right by $C_L^{-1}$. This gives $\tilde S=(C_L^\dagger)^{-1}C_L^{-1}=(C_LC_L^\dagger)^{-1}$, so that

$$\boxed{\tilde S^{-1}=C_LC_L^\dagger.} \tag{11}$$

Written out, $(\tilde S^{-1})_{\mu\nu}=\sum_i (C_L)_{\mu i}(C_L)^*_{\nu i}$, where $i$ runs over all $n$ positive-energy solutions. A sum over $m<n$ occupied states has rank $m$ and cannot be the inverse of an $n\times n$ matrix. The phases of the solutions and the choice of orthonormal vectors in a degenerate level do not matter, because $C_L\to C_LQ$ with unitary $Q$ leaves $C_LC_L^\dagger$ unchanged.

The difference between $\tilde S^{-1}$ and $S^{-1}$ also has a simple meaning. Let $\mathcal C$ hold all $2n$ eigenvectors. From $\mathcal C^\dagger M\mathcal C=1$ follows $M=(\mathcal C\mathcal C^\dagger)^{-1}$, that is, $\mathcal C\mathcal C^\dagger=M^{-1}$. With $N_L$ for the large components of the $n$ remaining solutions, the large-large block is

$$C_LC_L^\dagger+N_LN_L^\dagger=S^{-1}. \tag{12}$$

The large components of the positive-energy solutions therefore miss the completeness relation of the basis by the share of the negative-energy solutions. In the nonrelativistic limit, with a fixed basis and finite $E$, the second row of (4) becomes $TC_L-TC_S=0$. Hence $X\to1$, $\tilde S\to S$, and (11) becomes the ordinary relation $S^{-1}=C_LC_L^\dagger$.

## 4. Elimination of the small component

With (7), the two rows of (4) are

$$(V+TX)C_L=SC_LE, \tag{13}$$

$$\left[T+\left(\frac{W}{4c^2}-T\right)X\right]C_L=\frac{1}{2c^2}TXC_LE. \tag{14}$$

Multiply (14) from the left by $X^\dagger$ and add (13). The right-hand sides combine to the metric (8):

$$\tilde LC_L=\tilde SC_LE,\qquad \tilde L=V+TX+X^\dagger T+X^\dagger\left(\frac{W}{4c^2}-T\right)X. \tag{15}$$

Now multiply (15) from the right by $C_L^\dagger\tilde S$. By (11), $C_LC_L^\dagger\tilde S=1$, and

$$\tilde L=\tilde SC_LEC_L^\dagger\tilde S. \tag{16}$$

The matrix $\tilde L$ has the right energies when it is paired with $\tilde S$. It is not yet a Hamiltonian for two-component functions with the ordinary overlap $S$. For solution $i$, with large-component column $c_i$, (15) and (10) give

$$\frac{c_i^\dagger\tilde Lc_i}{c_i^\dagger Sc_i}=\frac{E_i}{c_i^\dagger Sc_i}, \tag{17}$$

where the denominator is the weight of the large component and is less than one by (9), unless $C_S$ vanishes for this state. For a bound state this quotient lies below $E_i$. In general it is not itself an eigenvalue of $\tilde L$ with $S$ (it is one if $c_i$ is also an eigenvector of $\tilde S$ in the metric $S$, as for a single basis function), but the eigenvalues move the same way. Let $E_k<0$ be the $k$-th energy in ascending order, and let $c$ be any vector in the span of the first $k$ columns of $C_L$. Then $c^\dagger\tilde Lc/c^\dagger\tilde Sc\le E_k<0$, and $c^\dagger Sc\le c^\dagger\tilde Sc$ by (8), so $c^\dagger\tilde Lc/c^\dagger Sc\le E_k$. This $k$-dimensional space shares a nonzero vector with the span of the eigenvectors $k,\dots,n$ of $\tilde L$ with $S$, and on that span the quotient is at least the $k$-th eigenvalue. The $k$-th eigenvalue of $\tilde L$ paired with $S$ therefore lies at or below $E_k$: bound levels appear too deep.

## 5. Renormalization and the direct formula

Introduce two-component coefficients $C_2$ by $C_L=RC_2$, with $R$ chosen such that

$$R^\dagger\tilde SR=S. \tag{18}$$

Multiplying (15) by $R^\dagger$ gives $R^\dagger\tilde LRC_2=R^\dagger\tilde SRC_2E$, hence

$$hC_2=SC_2E,\qquad h=R^\dagger\tilde LR. \tag{19}$$

Condition (18) does not fix $R$: any $RQ'$ with $Q'^\dagger SQ'=S$ also satisfies it. The exact two-component (X2C) Hamiltonian considered here is defined by the symmetric choice

$$R=S^{-1/2}K^{-1/2}S^{1/2},\qquad K=S^{-1/2}\tilde SS^{-1/2}, \tag{20}$$

with positive Hermitian roots. It satisfies (18), since $R^\dagger\tilde SR=S^{1/2}K^{-1/2}KK^{-1/2}S^{1/2}=S$.

The identity (11) now replaces $\tilde S$ by coefficients. Define $A=S^{1/2}C_L$. Then

$$K^{-1}=S^{1/2}\tilde S^{-1}S^{1/2}=S^{1/2}C_LC_L^\dagger S^{1/2}=AA^\dagger,\qquad R=S^{-1/2}(AA^\dagger)^{1/2}S^{1/2}. \tag{21}$$

From (18), $R^\dagger\tilde S=SR^{-1}$. Inserting (16) into $h=R^\dagger\tilde LR$ gives

$$h=(R^\dagger\tilde SC_L)\,E\,(R^\dagger\tilde SC_L)^\dagger=(SR^{-1}C_L)\,E\,(SR^{-1}C_L)^\dagger. \tag{22}$$

The factor in brackets follows from (21):

$$SR^{-1}C_L=S\,S^{-1/2}(AA^\dagger)^{-1/2}S^{1/2}C_L=S^{1/2}U,\qquad U=(AA^\dagger)^{-1/2}A. \tag{23}$$

$U$ is unitary, because $UU^\dagger=(AA^\dagger)^{-1/2}AA^\dagger(AA^\dagger)^{-1/2}=1$. To move the inverse root to the other side, write the singular value decomposition $A=P\Sigma Q^\dagger$. Then $(AA^\dagger)^{-1/2}A=P\Sigma^{-1}P^\dagger P\Sigma Q^\dagger=PQ^\dagger$, and $A(A^\dagger A)^{-1/2}=P\Sigma Q^\dagger Q\Sigma^{-1}Q^\dagger=PQ^\dagger$ as well. Since $A^\dagger A=C_L^\dagger SC_L$,

$$C_2=R^{-1}C_L=S^{-1/2}U=C_L\left(C_L^\dagger SC_L\right)^{-1/2}, \tag{24}$$

and (22) becomes

$$\boxed{h=SC_2EC_2^\dagger S,\qquad h_{\mu\nu}=\sum_{i=1}^{n}(SC_2)_{\mu i}\,E_i\,(SC_2)^*_{\nu i}.} \tag{25}$$

Neither $X$, $\tilde S$ nor $\tilde L$ has to be formed. The recipe is to take the large components of all positive-energy solutions, orthonormalize them symmetrically in the metric $S$, and attach the Dirac energies to the resulting vectors. Since $C_2^\dagger SC_2=U^\dagger U=1$, (25) gives $hC_2=SC_2E$ at once. The energies of $h$ are those of the matrix equation (4), including its basis-set error. A rotation $Q$ within a degenerate level commutes with $E$ and changes $C_2$ to $C_2Q$, so $h$ is unique.

## 6. Two Gaussians for a one-electron thorium ion

Take the free ion Th$^{89+}$ with a point nucleus, $V(r)=-Z/r$, $Z=90$, and $c=137.036$. Nuclear size, recoil and radiative corrections are left out. The basis consists of two normalized $s$ Gaussians $e^{-\zeta r^2}$ with $\zeta_1=8000$ and $\zeta_2=60000$ Å$^{-2}$. The two spin directions do not mix and give equal matrices, so one of them suffices. With $\zeta$ in atomic units and $a=\zeta_i+\zeta_j$, the radial integrals are

$$S_{ij}=\left(\frac{2\sqrt{\zeta_i\zeta_j}}{a}\right)^{3/2},\quad T_{ij}=\frac{3\zeta_i\zeta_j}{a}S_{ij},\quad V_{ij}=-2Z\sqrt{\frac{a}{\pi}}\,S_{ij},\quad W_{ij}=-\frac{8Z\zeta_i\zeta_j}{\sqrt{\pi a}}S_{ij}. \tag{26}$$

The last one uses $(\boldsymbol\sigma\cdot\mathbf p)\phi(r)=-i\sigma_r\phi'(r)$, which turns $W$ into the radial integral of $\phi_i'V\phi_j'$. The values are

| Matrix | 11 | 12 | 22 |
|---|---|---|---|
| $S$ | 1 | 0.517264 | 1 |
| $T$ (eV) | 91440 | 83468 | 685797 |
| $V$ (eV) | −184973 | −197250 | −506571 |
| $W/(4c^2)$ (eV) | −11033 | −20763 | −226618 |
| $T/(2c^2)$ | 0.089471 | 0.081671 | 0.671035 |

Numerical diagonalization of the $4\times4$ problem (4) gives the energies −1960777, −1222185, −116550 and 134850 eV. The bound (5) is $b=-1135502$ eV. Two eigenvalues lie above it, as (6) requires. Their coefficients, one solution per column, are

$$C_L=\begin{pmatrix}0.767727&0.791303\\0.276363&-0.947074\end{pmatrix},\qquad C_S=\begin{pmatrix}0.793123&0.595790\\0.213966&-0.650225\end{pmatrix}. \tag{27}$$

The elements of $C_LC_L^\dagger$ are

$$\begin{aligned}
11:&\quad 0.767727^2+0.791303^2=1.215565,\\
12:&\quad 0.767727\times0.276363-0.791303\times0.947074=-0.537251,\\
22:&\quad 0.276363^2+0.947074^2=0.973326.
\end{aligned} \tag{28}$$

For comparison, (7) and (8) give

$$X=\begin{pmatrix}0.968301&0.179954\\0.024258&0.706830\end{pmatrix},\qquad \tilde S=\begin{pmatrix}1.088121&0.600615\\0.600615&1.358929\end{pmatrix}. \tag{29}$$

The determinant of $\tilde S$ is $1.088121\times1.358929-0.600615^2=1.117941$. The elements of its inverse are $1.358929/1.117941$, $-0.600615/1.117941$ and $1.088121/1.117941$, which agree with (28) within rounding.

For the Hamiltonian, form

$$G=C_L^\dagger SC_L=\begin{pmatrix}0.885278&0.082787\\0.082787&0.747811\end{pmatrix}. \tag{30}$$

The lowest state has a small-component weight of $1-0.885278=0.1147$. A positive $2\times2$ matrix $F=G^{1/2}$ obeys $F^2-(\mathrm{tr}F)F+\det F=0$. With $\delta=\det F=\sqrt{\det G}$ and $\tau=\mathrm{tr}F=\sqrt{\mathrm{tr}\,G+2\delta}$, this means $F=(G+\delta)/\tau$, and inversion gives

$$G^{-1/2}=\frac{1}{\delta\tau}\begin{pmatrix}G_{22}+\delta&-G_{12}\\-G_{12}&G_{11}+\delta\end{pmatrix}=\begin{pmatrix}1.066859&-0.056717\\-0.056717&1.161038\end{pmatrix}, \tag{31}$$

where $\delta=0.809424$ and $\tau=1.803313$. Multiplication by $C_L$, and then by $S$, yields

$$C_2=\begin{pmatrix}0.774175&0.875189\\0.348556&-1.115263\end{pmatrix},\qquad SC_2=\begin{pmatrix}0.95447&0.29830\\0.74901&-0.66256\end{pmatrix}. \tag{32}$$

Equation (25) now gives, for the first element,

$$h_{11}=-116550\times0.95447^2+134850\times0.29830^2\approx-94179\ \text{eV}, \tag{33}$$

and in the same way $h_{12}=-109975$ eV and $h_{22}=-6189$ eV. The nonrelativistic matrix $T+V$ has the elements −93534, −113782 and 179226 eV. The largest change, by −185415 eV, is in the element of the steep function, whose kinetic energy $T_{22}$ is not small compared with $2c^2=1021998$ eV.

If $\tilde L$ is paired with $S$, the lowest energy becomes −132232 eV, which is 15683 eV too deep relative to the matrix Dirac value. Equation (17) accounts for most of this: $-116549.8/0.885278\approx-131653$ eV is the quotient for the lowest solution, and the lowest eigenvalue must lie at or below it.

## 7. A larger basis

Two Gaussians are too few for accurate levels. The following energies come from 25 functions $r^le^{-\zeta r^2}$ for each angular symmetry, with $\zeta$ increasing by factors of 2.4 from $2.89\times10^2$ to $3.86\times10^{11}$ Å$^{-2}$. Equation (4) is diagonalized, $h$ is built from (25), and $h$ is diagonalized in the metric $S$. For a point nucleus the Dirac equation has the closed solution

$$E_{N\kappa}=c^2\left\{\left[1+\frac{(Z/c)^2}{(N-|\kappa|+\gamma)^2}\right]^{-1/2}-1\right\},\qquad \gamma=\sqrt{\kappa^2-(Z/c)^2}, \tag{34}$$

with principal quantum number $N$, and $\kappa=-1,1,-2$ for $s_{1/2}$, $p_{1/2}$, $p_{3/2}$. The last column belongs to $T+V$ in the same basis. All energies are in eV.

| Level | X2C | Eq. (34) | Nonrel. |
|---|---|---|---|
| $1s_{1/2}$ | −125655.5 | −125655.6 | −110206.0 |
| $2s_{1/2}$ | −32443.5 | −32443.8 | −27550.9 |
| $2p_{1/2}$ | −32444.5 | −32443.8 | −27551.3 |
| $2p_{3/2}$ | −28337.0 | −28337.2 | −27551.3 |

The $1s_{1/2}$ energy corresponds to −4617.75 hartree. The decimals serve the comparison within the point-nucleus model and are not a prediction for the real ion. The two-Gaussian value −116550 eV lies about 9106 eV above this level. That is an error of the small basis, which $h$ reproduces and does not repair.

The $2p_{1/2}$ energy lies about 0.6 eV below the closed value (the rounded table entries differ by 0.7 eV). This does not conflict with a minimum principle, because the Dirac operator is not bounded from below and its matrix energies are not guaranteed to be upper bounds. The gap of about 0.9 eV between $2s_{1/2}$ and $2p_{1/2}$ (1.0 eV from the rounded entries) is an error of the finite basis, since (34) depends only on $N$ and $|\kappa|$, which the two levels share, and makes the two levels degenerate. The spin–orbit splitting of the $2p$ level, about 4107 eV, is contained in $h$ because $W$ and $X$ retain the spin dependence of the Dirac equation.
